# Exchange Narrowing in Two Ferromagnetically Coupled Macrospins: a program that tests the result

```python
"""
Exchange narrowing of two ferromagnetically coupled macrospins.

Result under test: a uniform microwave field sees two lines at
    f_low, f_high = f0 + J -/+ S,   S = sqrt(J^2 + D^2),
whose strength ratio is R = (D/(J+S))^2, tending to D^2/(4 J^2) for J >> D.
f0 = mean local frequency, D = half the difference of local frequencies,
J = exchange field times gamma/(2 pi), alpha = Gilbert damping.
Frequencies are in GHz, fields in T, times in ns.
Absorption is mean power per moment divided by gamma*b^2 (dimensionless),
where b is the amplitude of the circular drive field.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Rough typical values for a perpendicular CoFeB composite free layer
g_factor = 2.1
magnetization = 1.0e6          # A/m
thickness = 1.0e-9             # m, each layer
coupling_energy = 0.2e-3       # J/m^2
alpha = 0.01
applied_field = 0.30           # T
anisotropy = np.array([0.30, 0.20])   # T, demagnetizing field included
stiffness = 1.0e-11            # J/m, exchange stiffness inside a layer

mu_b = const.physical_constants["Bohr magneton"][0]
gamma = g_factor * mu_b / const.h * 1e-9      # GHz/T
identity = np.eye(2)
equal_damping = alpha * identity


def exchange_field(energy):
    return energy / (magnetization * thickness)


def pair_matrix(local, exchange):
    c = np.broadcast_to(np.asarray(exchange, float), (2,))
    return np.diag(np.asarray(local) + c) - np.array([[0, c[0]], [c[1], 0]])


def absorption(f, matrix, damping=equal_damping, moment=(1, 1), g_rel=(1, 1)):
    """Power from a direct solution of the linear response equations."""
    g = np.array(g_rel, float)
    mu = np.array(moment, float)
    dynamic = g[:, None] * matrix - f * (identity - 1j * damping)
    return -f * (mu @ np.linalg.solve(dynamic, g)).imag / mu.sum()


def modes(matrix):
    """Line frequencies and strengths by numerical diagonalization."""
    freq, vec = np.linalg.eigh(matrix)
    return freq, vec.sum(axis=0) ** 2 / 2


def height_ratio(matrix, damping=equal_damping, moment=(1, 1), g_rel=(1, 1)):
    """Total absorption at the upper line over that at the lower line."""
    g = np.array(g_rel, float)
    roots = np.linalg.eigvals(
        np.linalg.solve(identity - 1j * damping, g[:, None] * matrix))
    low, high = np.sort(roots.real)
    args = (matrix, damping, moment, g_rel)
    return absorption(high, *args) / absorption(low, *args)


def ratio_formula(D, J):
    return (D / (J + np.hypot(J, D))) ** 2


def power_formula(f, f0, D, J):
    S = np.hypot(J, D)
    total = 0.0
    for sign in (-1, 1):
        weight = (1 - sign * J / S) / 2
        line = f0 + J + sign * S
        total += weight * alpha / ((line / f - 1) ** 2 + alpha ** 2)
    return total


def llg_power(f_drive, b_ex):
    """Absorbed power from the nonlinear Landau-Lifshitz-Gilbert equation."""
    b = 3e-5
    rate = 2 * np.pi * gamma
    w = 2 * np.pi * f_drive
    pre = rate / (1 + alpha ** 2)
    k1, k2 = (float(k) for k in anisotropy)

    def torque(x, y, z, bx, by, bz):
        cx, cy, cz = y * bz - z * by, z * bx - x * bz, x * by - y * bx
        return (-pre * (cx + alpha * (y * cz - z * cy)),
                -pre * (cy + alpha * (z * cx - x * cz)),
                -pre * (cz + alpha * (x * cy - y * cx)))

    def rhs(t, s):
        x1, y1, z1, x2, y2, z2, _ = s.tolist()
        co, si = np.cos(w * t), np.sin(w * t)
        d1 = torque(x1, y1, z1, b * co + b_ex * x2, b * si + b_ex * y2,
                    applied_field + k1 * z1 + b_ex * z2)
        d2 = torque(x2, y2, z2, b * co + b_ex * x1, b * si + b_ex * y1,
                    applied_field + k2 * z2 + b_ex * z1)
        work = w * b * ((x1 + x2) * si - (y1 + y2) * co) / 2
        return [*d1, *d2, work / (rate * b * b)]

    start = 12.0
    stop = start + 40 / f_drive
    tolerance = [1e-10] * 6 + [1e-4]
    sol = solve_ivp(rhs, (0, stop), [0, 0, 1, 0, 0, 1, 0], method="DOP853",
                    t_eval=[start, stop], rtol=1e-8, atol=tolerance)
    assert sol.success
    return (sol.y[6, 1] - sol.y[6, 0]) / (stop - start)


def full_width(matrix, centre):
    """Full width at half height of the peak near centre."""
    best = minimize_scalar(lambda f: -absorption(f, matrix),
                           bounds=(centre - 0.3, centre + 0.3),
                           method="bounded", options={"xatol": 1e-9})
    half = -best.fun / 2
    gap = lambda f: absorption(f, matrix) - half
    return brentq(gap, best.x, best.x + 1.5) - brentq(gap, best.x - 1.5, best.x)


# Main example
b_ex = exchange_field(coupling_energy)
J = gamma * b_ex
local = gamma * (applied_field + anisotropy)
f0, D = local.mean(), (local[0] - local[1]) / 2
S = np.hypot(J, D)
K = pair_matrix(local, J)
(f_low, f_high), (w_low, w_high) = modes(K)
R = w_high / w_low
assert np.allclose([f_low, f_high], [f0 + J - S, f0 + J + S], rtol=1e-11)
assert abs(R / ratio_formula(D, J) - 1) < 1e-10

# Nonlinear dynamics against the derived power at both resonances
llg_low, llg_high = llg_power(f_low, b_ex), llg_power(f_high, b_ex)
pred_low = power_formula(f_low, f0, D, J)
pred_high = power_formula(f_high, f0, D, J)
assert abs(llg_low / pred_low - 1) < 0.01
assert abs(llg_high / pred_high - 1) < 0.01

# Quadratic law at strong coupling, its correction, and its failure when weak
def numeric_ratio(x):
    w = modes(pair_matrix([20 + x, 20 - x], 1.0))[1]
    return w[1] / w[0]


slope_strong = np.log2(numeric_ratio(0.04) / numeric_ratio(0.02))
slope_weak = np.log2(numeric_ratio(16.0) / numeric_ratio(8.0))
assert abs(slope_strong - 2) < 0.01
assert slope_weak < 0.3
x = 0.1
assert abs(numeric_ratio(x) / (x * x / 4) - (1 - x * x / 2)) < x ** 4

# Coupling table; mean and second moment must not depend on coupling
table = []
for energy in (0.05e-3, 0.1e-3, 0.2e-3, 0.4e-3, 0.8e-3):
    j = gamma * exchange_field(energy)
    matrix = pair_matrix(local, j)
    freq, weight = modes(matrix)
    assert abs(weight @ freq - f0) < 1e-9
    assert abs(weight @ (freq - f0) ** 2 - D ** 2) < 1e-8
    table.append((energy * 1e3, freq[0], freq[1], weight[1] / weight[0],
                  (D / (2 * j)) ** 2, height_ratio(matrix)))

# Tail of the main line under the second line
own_height = w_high / alpha
tail_ratio = (absorption(f_high, K) - own_height) / own_height
tail_formula = (alpha * f_high * (J + S) / (2 * S * D)) ** 2
assert abs(tail_ratio / tail_formula - 1) < 0.01

# Field sweep at fixed frequency, fitted by two equal-width Lorentzians
f_fixed = 20.0
fields = np.linspace(0, 0.7, 1401)
scan = np.array([absorption(f_fixed, pair_matrix(gamma * (B + anisotropy), J))
                 for B in fields])
field_main = (f_fixed - J + S) / gamma - anisotropy.mean()
field_second = (f_fixed - J - S) / gamma - anisotropy.mean()
shapes = np.array([alpha * f_fixed ** 2 / ((gamma * (fields - B)) ** 2
                   + (alpha * f_fixed) ** 2)
                   for B in (field_main, field_second)]).T
fit = np.linalg.lstsq(shapes, scan, rcond=None)[0]
assert np.max(np.abs(shapes @ fit - scan)) < 1e-7 * scan.max()
assert abs(fit[1] / fit[0] / R - 1) < 1e-6
field_width = 2 * alpha * f_fixed / gamma

# Unresolved pair: anisotropy fields differ by 5 mT
small_difference = 5e-3
d = gamma * small_difference / 2
close_pair = np.array([f0 + d, f0 - d])
h = alpha * f0
assert d < h / np.sqrt(3)
width_free = full_width(pair_matrix(close_pair, 0), f0)
width_coupled = full_width(pair_matrix(close_pair, J), f0)
width_formula = 2 * np.sqrt(2 * d**2 + np.sqrt(4 * d**4 + (d**2 + h**2)**2))
line_close = f0 + J - np.hypot(J, d)
intrinsic = 2 * alpha * line_close / (1 - alpha ** 2)
assert abs(width_free / width_formula - 1) < 0.005
assert abs(width_coupled / intrinsic - 1) < 0.001

# With no detuning, unequal thickness alone leaves the second line dark
K_thick = pair_matrix([f0, f0], [J, J / 1.2])
vectors = np.linalg.eig(K_thick)[1]
parts = (np.array([1, 1.2]) @ vectors) * np.linalg.solve(vectors, np.ones(2))
assert np.min(np.abs(parts)) < 1e-12

# Sizes of neglected effects on the total height ratio
base = height_ratio(K)
pump = 0.003 * np.array([[1, -1], [-1, 1]])
variants = [
    ("damping 0.008 and 0.012", height_ratio(K, np.diag([0.008, 0.012]))),
    ("layer 2 thicker by 20 %",
     height_ratio(pair_matrix(local, [J, J / 1.2]), moment=(1, 1.2))),
    ("g of layer 2 higher by 1 %", height_ratio(K, g_rel=(1, 1.01))),
    ("mutual spin pumping 0.003", height_ratio(K, equal_damping + pump)),
    ("coupling 10 % weaker (warm)", height_ratio(pair_matrix(local, 0.9 * J))),
]
counter = sum(w * alpha / ((f / f_high + 1) ** 2 + alpha ** 2)
              for f, w in ((f_low, w_low), (f_high, w_high))) / own_height
cone = np.degrees(gamma * 1e-4 / (alpha * f_low))
twist = coupling_energy * thickness / stiffness

print(f"g-factor {g_factor}, gamma/2pi = {gamma:.3f} GHz/T")
print(f"magnetization = {magnetization/1e6:.1f} MA/m")
print(f"layer thickness = {thickness*1e9:.1f} nm")
print(f"coupling energy = {coupling_energy*1e3:.2f} mJ/m2")
print(f"damping alpha = {alpha}")
print(f"applied field = {applied_field:.2f} T")
print(f"anisotropy fields = {anisotropy[0]:.2f}, {anisotropy[1]:.2f} T")
print(f"exchange field = {b_ex:.3f} T")
print(f"local frequencies f1, f2 = {local[0]:.3f}, {local[1]:.3f} GHz")
print(f"f0 = {f0:.3f}, D = {D:.3f}, J = {J:.3f}, S = {S:.3f} GHz")
print(f"D/J = {D/J:.3f}")
print(f"lines f_low, f_high = {f_low:.3f}, {f_high:.3f} GHz")
print(f"main line below f0: {f0-f_low:.4f} GHz")
print(f"D^2/(2J) = {D*D/(2*J):.4f} GHz")
print(f"strengths w_low, w_high = {w_low:.5f}, {w_high:.5f}")
print(f"strength ratio R = {100*R:.3f} %")
print(f"limit D^2/(4J^2) = {100*(D/(2*J))**2:.3f} %")
print(f"main linewidth (full) = {2*alpha*f_low/(1-alpha**2):.4f} GHz")
print(f"power at f_low: LLG {llg_low:.3f}, formula {pred_low:.3f}")
print(f"power at f_high: LLG {llg_high:.4f}, formula {pred_high:.4f}")
print(f"log slope of R: D/J 0.02-0.04 {slope_strong:.4f}")
print(f"log slope of R: D/J 8-16 {slope_weak:.4f}")
print("coupling mJ/m2 | f_low GHz | f_high GHz | R % | limit % | height %")
for e, lo, hi, r, lim, tot in table:
    print(f"{e:.2f} | {lo:.3f} | {hi:.3f} | {100*r:.3f} | "
          f"{100*lim:.3f} | {100*tot:.3f}")
print(f"tail / second-line height = {100*tail_ratio:.2f} %")
print(f"strong-coupling estimate = {100*(alpha*f_high/D)**2:.2f} %")
print(f"field sweep at {f_fixed:.1f} GHz:")
print(f"main, second line at {field_main:.4f}, {field_second:.4f} T")
print(f"field linewidth (full) = {field_width*1e3:.2f} mT")
print(f"fitted area ratio = {100*fit[1]/fit[0]:.3f} %")
print(f"close pair: anisotropy difference = {small_difference*1e3:.1f} mT")
print(f"close pair: D = {d:.4f}, alpha*f0 = {h:.4f} GHz")
print(f"width without coupling = {width_free:.4f} GHz")
print(f"width formula without coupling = {width_formula:.4f} GHz")
print(f"width with coupling = {width_coupled:.4f} GHz")
print(f"close pair: R = {ratio_formula(d, J):.3e}")
print(f"height ratio, ideal model = {100*base:.3f} %")
for label, value in variants:
    print(f"height ratio, {label} = {100*value:.3f} %")
print(f"common 5 mT anisotropy shift = {gamma*5e-3:.3f} GHz")
print(f"layer twist parameter, interlayer coupling only = {twist:.3f}")
print(f"counter-rotating / second-line height = {100*counter:.3f} %")
print(f"cone angle at 0.1 mT drive, one-layer estimate = {cone:.2f} degrees")
print("PASS")
```

It prints:

```
g-factor 2.1, gamma/2pi = 29.392 GHz/T
magnetization = 1.0 MA/m
layer thickness = 1.0 nm
coupling energy = 0.20 mJ/m2
damping alpha = 0.01
applied field = 0.30 T
anisotropy fields = 0.30, 0.20 T
exchange field = 0.200 T
local frequencies f1, f2 = 17.635, 14.696 GHz
f0 = 16.166, D = 1.470, J = 5.878, S = 6.059 GHz
D/J = 0.250
lines f_low, f_high = 15.985, 28.103 GHz
main line below f0: 0.1809 GHz
D^2/(2J) = 0.1837 GHz
strengths w_low, w_high = 0.98507, 0.01493
strength ratio R = 1.515 %
limit D^2/(4J^2) = 1.562 %
main linewidth (full) = 0.3197 GHz
power at f_low: LLG 98.507, formula 98.507
power at f_high: LLG 1.5458, formula 1.5458
log slope of R: D/J 0.02-0.04 1.9991
log slope of R: D/J 8-16 0.1795
coupling mJ/m2 | f_low GHz | f_high GHz | R % | limit % | height %
0.05 | 15.557 | 19.714 | 17.157 | 25.000 | 17.378
0.10 | 15.819 | 22.391 | 5.573 | 6.250 | 5.689
0.20 | 15.985 | 28.103 | 1.515 | 1.562 | 1.569
0.40 | 16.074 | 39.771 | 0.388 | 0.391 | 0.416
0.80 | 16.120 | 63.239 | 0.097 | 0.098 | 0.115
tail / second-line height = 3.55 %
strong-coupling estimate = 3.66 %
field sweep at 20.0 GHz:
main, second line at 0.4366, 0.0243 T
field linewidth (full) = 13.61 mT
fitted area ratio = 1.515 %
close pair: anisotropy difference = 5.0 mT
close pair: D = 0.0735, alpha*f0 = 0.1617 GHz
width without coupling = 0.4202 GHz
width formula without coupling = 0.4201 GHz
width with coupling = 0.3233 GHz
close pair: R = 3.906e-05
height ratio, ideal model = 1.569 %
height ratio, damping 0.008 and 0.012 = 1.731 %
height ratio, layer 2 thicker by 20 % = 1.754 %
height ratio, g of layer 2 higher by 1 % = 1.301 %
height ratio, mutual spin pumping 0.003 = 1.017 %
height ratio, coupling 10 % weaker (warm) = 1.918 %
common 5 mT anisotropy shift = 0.147 GHz
layer twist parameter, interlayer coupling only = 0.020
counter-rotating / second-line height = 0.271 %
cone angle at 0.1 mT drive, one-layer estimate = 1.05 degrees
PASS
```
